\section*{Emissivity error of a single-wavelength pyrometer}

\subsection*{Statement}

A pyrometer views a substrate of temperature $T$ at the vacuum wavelength $\lambda$. The spectral emissivity $\varepsilon$, with $0<\varepsilon\le 1$, is the ratio of the radiance emitted by the substrate to that of a blackbody at the same temperature, wavelength and direction of view. The radiance temperature $T_r$ is the temperature of a blackbody whose spectral radiance at $\lambda$ equals that of the substrate. The second radiation constant is $c_2=hc/k$, where $k$ is Boltzmann's constant. All temperatures are absolute, and $\ln$ is the natural logarithm.

In the Wien limit, $c_2/(\lambda T)\gg 1$, the two temperatures obey
\begin{equation}
\frac1T-\frac1{T_r}=\frac{\lambda}{c_2}\ln\varepsilon .
\label{main}
\end{equation}
Since $\ln\varepsilon\le 0$, the radiance temperature does not exceed the true one. If $T_r$ and $\lambda$ are held fixed, a small change $\delta\varepsilon$ of the emissivity used in the evaluation changes the inferred temperature by
\begin{equation}
\delta T=-\frac{\lambda T^2}{c_2}\,\frac{\delta\varepsilon}{\varepsilon}.
\label{error}
\end{equation}
An emissivity set too high therefore yields a temperature that is too low. For a standard uncertainty $u(\varepsilon)$, first-order propagation gives
\begin{equation}
u(T)=\frac{\lambda T^2}{c_2\,\varepsilon}\,u(\varepsilon).
\label{uncertainty}
\end{equation}

With the dimensionless number $a=\lambda T/c_2$, equation (\ref{error}) reads $\delta T/T=-a\,\delta\varepsilon/\varepsilon$. The relative error of the emissivity enters the relative error of the temperature multiplied by $a$.

At equal $T$ and equal relative uncertainty $u(\varepsilon)/\varepsilon$, the temperature uncertainty is proportional to $\lambda$, so the shorter wavelength gives the smaller uncertainty. If the relative uncertainties differ, the product $\lambda\,u(\varepsilon)/\varepsilon$ decides between two wavelengths.

For a finite error, let $\varepsilon_s$ be the emissivity set in the instrument and $T_s$ the temperature it displays. Then
\begin{equation}
T_s=\frac{T}{1+a\ln(\varepsilon_s/\varepsilon)},
\label{finite}
\end{equation}
provided that the denominator is positive and the Wien limit holds at $T_s$ as well.

\subsection*{A silicon wafer in the growth chamber}

Take a silicon wafer at 1100 K, viewed at 950 nm. It is modelled as an opaque body with an assumed emissivity of 0.7 and an assumed emissivity error of magnitude 0.05. The temperature differences below belong to this model.

The Wien parameter is $c_2/(\lambda T)=$ 13.8, and its reciprocal is $a=$ 0.0726. Equation (\ref{main}) gives a radiance temperature of 1072.2 K, which lies 27.8 K below the true temperature. This difference is the correction that the emissivity setting has to supply.

The error of that correction follows from (\ref{error}). Its magnitude is 5.71 K for the assumed emissivity error. A relative emissivity error of one percent corresponds to 0.80 K.

The finite formula (\ref{finite}) separates the two signs. A setting of 0.75 displays 1094.5 K, an error of -5.48 K. A setting of 0.65 displays 1106.0 K, an error of 5.95 K. The error from the low setting is the larger in magnitude.

The next table applies (\ref{main}) and (\ref{error}) at three wavelengths. The temperature, the emissivity and the emissivity error are kept at the values above, so the rows isolate the dependence on wavelength.

\begin{center}
\begin{tabular}{ccc}
\hline
$\lambda$ (nm) & $T-T_r$ (K) & $|\delta T|$ (K)\\
\hline
650 & 19.2 & 3.90\\
950 & 27.8 & 5.71\\
1550 & 44.6 & 9.31\\
\hline
\end{tabular}
\end{center}

The last column is proportional to $\lambda$. Between the first two rows the ratio of the wavelengths is 1.46. The advantage of the shorter wavelength would be cancelled if its relative emissivity error were larger by this same factor.

\subsection*{First derivation: equality of radiances}

This route starts from the radiation law, equates two radiances and solves for the temperature.

\paragraph{Step 1: the Wien form.} Planck's law for the spectral radiance of a blackbody, per unit wavelength, is
\begin{equation}
L_b(\lambda,T)=\frac{2hc^2}{\lambda^5}\,
\frac{1}{\exp[c_2/(\lambda T)]-1}.
\label{planck}
\end{equation}
For $c_2/(\lambda T)\gg1$ the exponential is large compared with one, and the law becomes
\begin{equation}
L_W(\lambda,T)=\frac{2hc^2}{\lambda^5}\,
\exp\!\left(-\frac{c_2}{\lambda T}\right).
\label{wien}
\end{equation}
Division of (\ref{wien}) by (\ref{planck}) gives $L_W/L_b=1-\exp[-c_2/(\lambda T)]$. The relative deficit of the Wien form is thus $\exp[-c_2/(\lambda T)]$. For the wafer above it amounts to 1.05 parts per million.

\paragraph{Step 2: the radiance temperature.} By the definition of emissivity the substrate emits $\varepsilon L_W(\lambda,T)$. By the definition of $T_r$ this equals $L_W(\lambda,T_r)$. The prefactor $2hc^2/\lambda^5$ is the same on both sides and cancels:
\begin{equation}
\varepsilon\exp\!\left(-\frac{c_2}{\lambda T}\right)
=\exp\!\left(-\frac{c_2}{\lambda T_r}\right).
\label{balance}
\end{equation}
Both sides are positive, so the logarithm may be taken:
\begin{equation}
\ln\varepsilon-\frac{c_2}{\lambda T}=-\frac{c_2}{\lambda T_r}.
\end{equation}
Multiplication by $\lambda/c_2$ and rearrangement give (\ref{main}). Solved for the true temperature, the relation is
\begin{equation}
T=\frac{T_r}{1+(\lambda T_r/c_2)\ln\varepsilon}.
\label{solved}
\end{equation}
The denominator equals $T_r/T$ and is positive for every pair of temperatures that satisfies (\ref{main}).

\paragraph{Step 3: a wrong emissivity setting.} The instrument measures a radiance, which fixes $T_r$. It then applies (\ref{main}) with $\varepsilon_s$ in place of $\varepsilon$:
\begin{equation}
\frac1{T_s}=\frac1{T_r}+\frac{\lambda}{c_2}\ln\varepsilon_s,
\qquad
\frac1T=\frac1{T_r}+\frac{\lambda}{c_2}\ln\varepsilon .
\end{equation}
Subtraction removes the radiance temperature:
\begin{equation}
\frac1{T_s}-\frac1T=\frac{\lambda}{c_2}\ln\frac{\varepsilon_s}{\varepsilon}.
\label{difference}
\end{equation}
Multiplication by $T$ gives $T/T_s=1+a\ln(\varepsilon_s/\varepsilon)$, which is (\ref{finite}).

\paragraph{Step 4: the small error.} Write $\varepsilon_s=\varepsilon(1+q)$ with $q=\delta\varepsilon/\varepsilon$ and $|q|<1$. The logarithm has the expansion $\ln(1+q)=q-q^2/2+O(q^3)$. Inserted in (\ref{finite}), together with $1/(1+y)=1-y+y^2+O(y^3)$, it yields
\begin{equation}
T_s-T=-aT\left[q-\left(\tfrac12+a\right)q^2+O(q^3)\right].
\label{second}
\end{equation}
The linear term is $-aTq=-\lambda T^2\delta\varepsilon/(c_2\varepsilon)$, which proves (\ref{error}). The quadratic term raises the displayed temperature for either sign of $q$. To this order it reduces the magnitude of the error for $q>0$ and increases it for $q<0$, in accord with the two settings evaluated for the wafer.

For a standard uncertainty, the linear term acts as a constant factor on the deviation of $\varepsilon$. The standard deviation of $T$ is then the absolute value of this factor times $u(\varepsilon)$, which is (\ref{uncertainty}).

\paragraph{Step 5: an emissivity that changes during growth.} Equation (\ref{difference}) also covers a fixed setting $\varepsilon_s$ and a substrate whose emissivity changes as a film is deposited. If a controller keeps the displayed temperature $T_s$ constant, the true temperature follows
\begin{equation}
\frac1T=\frac1{T_s}+\frac{\lambda}{c_2}\ln\frac{\varepsilon}{\varepsilon_s}.
\label{control}
\end{equation}
A rise of $\varepsilon$ lowers the true temperature, because the controller holds the measured radiance constant. Let the model wafer start with a correct setting at 1100 K, and let its emissivity rise from 0.7 to 0.75. Equation (\ref{control}) then gives a true temperature of 1094.5 K, while the display still reads 1100 K.

\paragraph{Step 6: a viewport that absorbs.} Let a viewport transmit the fraction $\tau$ of the radiance at $\lambda$ and add no radiation of its own. The left side of (\ref{balance}) acquires the factor $\tau$, so $\varepsilon$ is replaced by $\varepsilon\tau$ in (\ref{main}). If the setting is $\varepsilon_s=\varepsilon$ and the viewport is ignored, (\ref{difference}) becomes
\begin{equation}
\frac1{T_s}-\frac1T=\frac{\lambda}{c_2}\ln\frac1\tau .
\end{equation}
The right side is positive for $\tau<1$, so the display reads too low. A small relative loss of transmittance has the same effect as an equal relative loss of emissivity.

\subsection*{Second derivation: entropy of a radiation mode}

This route does not start from a radiation law. It assigns a temperature to a mode of the field through the derivative of entropy with respect to energy, and obtains the pyrometer relation from the curvature of the entropy.

\paragraph{Step 1: the entropy of a mode.} A mode of frequency $\nu=c/\lambda$ holds $m=0,1,2,\dots$ photons with probability $p_m$. In thermal equilibrium the entropy $-k\sum_m p_m\ln p_m$ is a maximum for the given mean number $n=\sum_m m\,p_m$ and for $\sum_m p_m=1$. Lagrange multipliers $\alpha$ and $\beta$ for the two constraints give $-\ln p_m-1-\alpha-\beta m=0$, so $p_m$ is a geometric sequence $Cr^m$. Normalisation requires $C=1-r$, and the mean requires $r/(1-r)=n$. Hence
\begin{equation}
p_m=\frac{n^m}{(1+n)^{m+1}}.
\end{equation}
The entropy is a concave function of the $p_m$, so this stationary point is the maximum. With $\ln p_m=m\ln n-(m+1)\ln(1+n)$ and the two constraints, the entropy becomes
\begin{equation}
S(n)=k\left[(1+n)\ln(1+n)-n\ln n\right].
\label{entropy}
\end{equation}

\paragraph{Step 2: the temperature of a mode.} Apart from the constant zero-point term, the mode has the energy $h\nu n$. When it exchanges energy with a body at temperature $T$, the total entropy is stationary if the derivative of entropy with respect to energy is the same for both. Let $N$ denote the equilibrium photon number. Then
\begin{equation}
\frac1T=\frac{S'(N)}{h\nu}=\frac{k}{h\nu}\ln\!\left(1+\frac1N\right).
\label{modetemp}
\end{equation}
This gives $N=1/\{\exp[h\nu/(kT)]-1\}$, and $N\ll1$ is the Wien limit.

\paragraph{Step 3: the emitting substrate.} At a fixed wavelength the spectral radiance is proportional to the mean photon number per mode, with a factor independent of temperature. The substrate therefore sends out $n=\varepsilon N$ photons per mode. The radiance temperature belongs to a black field with this same number, so that $1/T_r=S'(\varepsilon N)/(h\nu)$. The photon statistics of the emitted light do not enter, since $T_r$ is defined through the mean number.

\paragraph{Step 4: the finite relation.} The difference of the two inverse temperatures is an integral over the curvature of the entropy:
\begin{equation}
\frac1T-\frac1{T_r}=\frac1{h\nu}\int_{\varepsilon N}^{N}S''(m)\,dm,
\qquad
S''(m)=-\frac{k}{m(1+m)},
\label{curvature}
\end{equation}
where $m$ is now a continuous variable of integration. Over the whole interval $1/(1+N)\le1/(1+m)\le1$. Since $\int_{\varepsilon N}^{N}dm/m=-\ln\varepsilon$, it follows that
\begin{equation}
\frac{1}{1+N}\,\frac{k}{h\nu}\,|\ln\varepsilon|
\;\le\;\frac1{T_r}-\frac1T\;\le\;
\frac{k}{h\nu}\,|\ln\varepsilon| .
\label{bounds}
\end{equation}
For $N\to0$ the two bounds coincide. With $k/(h\nu)=k\lambda/(hc)=\lambda/c_2$ the common value is (\ref{main}).

\paragraph{Step 5: the error.} The measurement fixes $n$, and the evaluation infers $N=n/\varepsilon$. A change of the emissivity at fixed $n$ gives $\delta N=-N\,\delta\varepsilon/\varepsilon$. By (\ref{modetemp}) the inverse temperature changes by
\begin{equation}
\delta\!\left(\frac1T\right)=\frac{S''(N)}{h\nu}\,\delta N
=\frac{k}{h\nu}\,\frac{1}{1+N}\,\frac{\delta\varepsilon}{\varepsilon}.
\end{equation}
Since $\delta(1/T)=-\delta T/T^2$ and $1/(1+N)=1-\exp[-c_2/(\lambda T)]$,
\begin{equation}
\delta T=-\frac{\lambda T^2}{c_2}
\left[1-\exp\!\left(-\frac{c_2}{\lambda T}\right)\right]
\frac{\delta\varepsilon}{\varepsilon}.
\label{full}
\end{equation}
For $N\to0$ the bracket tends to one, and (\ref{error}) follows. For the wafer above, $N$ is 1.05 parts per million.

\paragraph{Step 6: the wavelength.} Equation (\ref{full}) holds for any $N$, so it tests the preference for short wavelengths outside the Wien limit. With $w=\lambda T/c_2$ its magnitude at fixed $T$ and $\delta\varepsilon/\varepsilon$ is proportional to $w(1-e^{-1/w})$, and
\begin{equation}
\frac{d}{dw}\left[w\left(1-e^{-1/w}\right)\right]
=1-\left(1+\frac1w\right)e^{-1/w}>0,
\end{equation}
because $e^{y}>1+y$ for $y>0$. The temperature error increases with wavelength for all $\lambda$, at equal $T$ and equal relative emissivity error.

\subsection*{What each route assumes}

\paragraph{Both routes.} The viewed area has one temperature. The collected radiation is emitted by the substrate; reflected light, and heater light transmitted through the wafer, are absent or have been subtracted. The accepted band is narrow enough to be represented by one wavelength. The emissivity refers to that wavelength, to the direction of view and to the polarisation accepted by the instrument. The error formula (\ref{error}) further requires a small $\delta\varepsilon/\varepsilon$ and a fixed measured radiance.

\paragraph{The radiance route.} It takes Planck's law as given and replaces it by the Wien form, at $T$, at $T_r$ and at $T_s$. From the Wien form it uses the factor $\exp[-c_2/(\lambda T)]$ and the fact that the prefactor does not depend on temperature. Within these premises the finite error (\ref{finite}) needs no expansion in $\delta\varepsilon$.

\paragraph{The entropy route.} It takes no radiation law as given. It assumes that a mode holds whole numbers of photons of energy $h\nu$, that equilibrium maximises the entropy at a given mean energy, and that a body and a mode in equilibrium share the same derivative of entropy with respect to energy. It also uses the proportionality between radiance and photon number at fixed wavelength. The Wien limit enters at the end, as $N\to0$, so this route supplies the bounds (\ref{bounds}) and the error formula (\ref{full}) for any $N$.